# Relativistic hyperfine factors of hydrogen-like 1s and 2s states: a numerical check

```python
"""Relativistic hyperfine factors of hydrogen-like s states (point nucleus).

Result under test, with a = Z*alpha and gamma = sqrt(1 - a^2):
  F_1s = 1/(gamma(2 gamma - 1))               = 1 + (3/2) a^2 + ...
  F_2s = 8(N+1)/(N^3 gamma (4 gamma^2 - 1))   = 1 + (17/8) a^2 + ...
with N = sqrt(2 + 2 gamma), valid for gamma > 1/2 only.
F is the integral of P Q / r^2 divided by its nonrelativistic value -a^3/n^3.
P, Q: large and small radial functions, integral of P^2 + Q^2 equal to 1.
Radial work uses hbar = m = c = 1; energies eps include the rest energy.
The independent side is a diagonalization of the radial Dirac operator.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import (roots_genlaguerre, eval_genlaguerre, gammaln,
                           gammainc)

KAPPA = -1
SIZE = 32
ALPHA = const.fine_structure


class DiracS:
    """s1/2 states in an orthonormal basis x^gamma exp(-x/2) L_i(x)."""

    def __init__(self, a):
        self.a = a
        self.gamma = np.sqrt(1 - a * a)
        self.zeta = 0.5 * a          # one common exponent, x = 2 zeta r
        i = np.arange(SIZE)
        self.norm = np.exp(0.5 * (np.log(2 * self.zeta) + gammaln(i + 1)
                                  - gammaln(i + 2 * self.gamma + 1)))
        x, w = roots_genlaguerre(SIZE + 4, 2 * self.gamma - 1)
        poly = self.polynomials(x)
        slope = np.zeros_like(poly)
        for j in range(1, SIZE):
            slope[j] = -self.norm[j] * eval_genlaguerre(
                j - 1, 2 * self.gamma + 1, x)
        inv_r = (poly * w) @ poly.T
        deriv = (poly * w) @ (self.gamma * poly - x * poly / 2
                              + x * slope).T
        assert np.allclose(deriv, -deriv.T, atol=1e-9)
        one = np.eye(SIZE)
        ham = np.block([[one - a * inv_r, -deriv + KAPPA * inv_r],
                        [deriv + KAPPA * inv_r, -one - a * inv_r]])
        self.values, self.vectors = np.linalg.eigh((ham + ham.T) / 2)

    def polynomials(self, x):
        return np.array([self.norm[j] * eval_genlaguerre(
            j, 2 * self.gamma, x) for j in range(SIZE)])

    def energy(self, n):
        return self.values[SIZE + n - 1]

    def moments(self, n, k):
        """r^k moments of P^2+Q^2, P^2-Q^2 and PQ."""
        x, w = roots_genlaguerre(SIZE + 4, 2 * self.gamma + k)
        poly = self.polynomials(x)
        vec = self.vectors[:, SIZE + n - 1]
        p, q = vec[:SIZE] @ poly, vec[SIZE:] @ poly
        scale = (2 * self.zeta) ** (-k - 1)
        return (scale * np.sum(w * (p * p + q * q)),
                scale * np.sum(w * (p * p - q * q)),
                scale * np.sum(w * p * q))

    def factor(self, n):
        return self.moments(n, -2)[2] / (-self.a ** 3 / n ** 3)

    def partial_factor(self, n, r_low, r_high, nodes=120):
        """Share of F collected between two radii (log-radius quadrature)."""
        t, w = np.polynomial.legendre.leggauss(nodes)
        half = 0.5 * np.log(r_high / r_low)
        r = np.exp(np.log(r_low) + half * (t + 1))
        x = 2 * self.zeta * r
        poly = self.polynomials(x) * x ** self.gamma * np.exp(-x / 2)
        vec = self.vectors[:, SIZE + n - 1]
        pq = (vec[:SIZE] @ poly) * (vec[SIZE:] @ poly)
        return half * np.sum(w * pq / r) / (-self.a ** 3 / n ** 3)


def energy_formula(a, n):
    nu = n - 1 + np.sqrt(1 - a * a)
    return nu / np.sqrt(nu * nu + a * a)


def factor_1s(a):
    g = np.sqrt(1 - a * a)
    return 1 / (g * (2 * g - 1))


def factor_2s(a):
    g = np.sqrt(1 - a * a)
    big_n = np.sqrt(2 + 2 * g)
    return 8 * (big_n + 1) / (big_n ** 3 * g * (4 * g * g - 1))


# Energies, moment relations and hyperfine factors from the eigenvectors
worst = 0.0
table = []
for charge in (20, 50, 81, 110):
    a = charge * ALPHA
    g = np.sqrt(1 - a * a)
    atom = DiracS(a)
    up, down = DiracS(a + 1e-4), DiracS(a - 1e-4)
    for n in (1, 2, 3):
        eps = atom.energy(n)
        assert abs(eps - energy_formula(a, n)) < 1e-10
        mom = {k: atom.moments(n, k) for k in (1, 0, -1, -2)}
        for k in (1, 0, -1):
            s1, d1, m1 = mom[k - 1]
            s0, d0, m0 = mom[k]
            size = abs(s1) + abs(s0)
            assert abs(k * s1 - 2 * KAPPA * d1 + 4 * m0) < 1e-7 * size
            assert abs(k * d1 - 2 * KAPPA * s1 + 4 * eps * m0
                       + 4 * a * m1) < 1e-7 * size
            assert abs(k * m1 + s0 - eps * d0 - a * d1) < 1e-7 * size
        big_n = np.sqrt((n - 1 + g) ** 2 + a * a)
        w_comb = mom[-1][0] - eps * mom[-1][1]
        slope = (up.energy(n) - down.energy(n)) / 2e-4
        assert abs(slope + mom[-1][0]) < 1e-6
        assert abs(mom[0][1] - eps) < 1e-8
        assert abs(mom[-1][1] - (1 - eps ** 2) / a) < 1e-8
        assert abs(w_comb / (a ** 3 / (g * big_n ** 3)) - 1) < 1e-6
        assert abs(2 * a * mom[-1][2] / (KAPPA * w_comb) - 1) < 1e-6
        general = (a ** 3 * (2 * KAPPA * energy_formula(a, n) - 1)
                   / (g * big_n ** 3 * (4 * g * g - 1)))
        worst = max(worst, abs(mom[-2][2] / general - 1))
    worst = max(worst, abs(atom.factor(1) / factor_1s(a) - 1),
                abs(atom.factor(2) / factor_2s(a) - 1))
    table.append((charge, a, g, factor_1s(a), factor_2s(a)))
assert worst < 1e-7

# Series: exact coefficients against a polynomial through numerical factors
y = sp.symbols('y')                       # y = a^2
gs = sp.sqrt(1 - y)
ns = sp.sqrt(2 + 2 * gs)
sym_1s = 1 / (gs * (2 * gs - 1))
sym_2s = 8 * (ns + 1) / (ns ** 3 * gs * (4 * gs ** 2 - 1))


def taylor(expr, order):
    return [sp.simplify(sp.diff(expr, y, k).subs(y, 0) / sp.factorial(k))
            for k in range(order + 1)]


series_1s, series_2s = taylor(sym_1s, 2), taylor(sym_2s, 2)
series_ratio = taylor(sym_2s / sym_1s, 1)
assert series_1s == [1, sp.Rational(3, 2), sp.Rational(17, 8)]
assert series_2s == [1, sp.Rational(17, 8), sp.Rational(449, 128)]
assert series_ratio == [1, sp.Rational(5, 8)]
squares = np.array([0.01, 0.02, 0.03, 0.04, 0.05])
weak = [DiracS(np.sqrt(v)) for v in squares]
fits = []
for n, exact in ((1, series_1s), (2, series_2s)):
    fit = np.polyfit(squares, [s.factor(n) for s in weak], 4)[::-1]
    for k, tol in enumerate((2e-6, 5e-4, 3e-2)):   # truncation of the fit
        assert abs(fit[k] - float(exact[k])) < tol
    fits.append(fit)

# Angular factor: sphere average of (r_hat x alpha)_z for a spin-up s state
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
zero = np.zeros((2, 2))
alpha_x = np.block([[zero, sx], [sx, zero]])
alpha_y = np.block([[zero, sy], [sy, zero]])
p_val, q_val = 0.8, -0.3
average = 0.0
for cos_t, weight in zip(*np.polynomial.legendre.leggauss(6)):
    for phi in 2 * np.pi * np.arange(8) / 8:
        sin_t = np.sqrt(1 - cos_t ** 2)
        rx, ry = sin_t * np.cos(phi), sin_t * np.sin(phi)
        chi = np.array([1, 0], complex)
        lower = -1j * q_val * (rx * sx + ry * sy + cos_t * sz) @ chi
        psi = np.concatenate([p_val * chi, lower])
        op = rx * alpha_y - ry * alpha_x
        average += weight / 16 * np.vdot(psi, op @ psi).real
angular = average / (p_val * q_val)
assert abs(angular + 4 / 3) < 1e-12

# Field at the nucleus: Dirac prefactor against the SI contact expression
bohr = const.physical_constants['Bohr radius'][0]
mu_b = const.physical_constants['Bohr magneton'][0]
tesla_per_au = const.hbar / (const.e * bohr ** 2)
field_h = 4 / 3 * ALPHA ** 2 * tesla_per_au
contact_h = 2 / 3 * const.mu_0 * mu_b / (np.pi * bohr ** 3)
assert abs(field_h / contact_h - 1) < 1e-7

# Divergence: growth of F per decade of the inner cutoff
a_crit = np.sqrt(3) / 2
critical = DiracS(a_crit)
decade_1s = critical.partial_factor(1, 1e-7, 1e-6)
decade_2s = critical.partial_factor(2, 1e-7, 1e-6)
log_2s = 8 * (np.sqrt(3) + 1) / (3 * np.sqrt(3))
assert abs(decade_1s / (2 * np.log(10)) - 1) < 1e-4
assert abs(decade_2s / (log_2s * np.log(10)) - 1) < 1e-4
a_over = 0.9
beyond = DiracS(a_over)
outer = beyond.partial_factor(1, 1e-7, 1e-6)
inner = beyond.partial_factor(1, 1e-8, 1e-7)
growth = inner / outer
assert outer > 0 and factor_1s(a_over) < 0
assert abs(growth / 10 ** (1 - 2 * beyond.gamma) - 1) < 1e-4

# Worked example: hydrogen-like thallium with a point nucleus
Z = 81
a = Z * ALPHA
g = np.sqrt(1 - a * a)
thallium = DiracS(a)
f1, f2 = factor_1s(a), factor_2s(a)
integral_1s = thallium.moments(1, -2)[2] / ALPHA ** 2
integral_2s = thallium.moments(2, -2)[2] / ALPHA ** 2
field_1s = 4 / 3 * ALPHA * abs(integral_1s)
field_2s = 4 / 3 * ALPHA * abs(integral_2s)
assert abs(field_1s * tesla_per_au / (contact_h * Z ** 3 * f1) - 1) < 1e-6

# Share of the 1s integral collected inside a round radius of 7 fm
radius_fm = 7.0
compton = const.hbar / (const.m_e * const.c)
radius = radius_fm * 1e-15 / compton
share = gammainc(2 * g - 1, 2 * a * radius)
share_num = thallium.partial_factor(1, 1e-22, radius, 200) / f1
assert abs(share_num / share - 1) < 1e-6
share_nr = 1 - np.exp(-2 * a * radius)
a_weak = 0.01
light = DiracS(a_weak)
share_weak = light.partial_factor(1, 1e-20, a * radius / a_weak, 200)
assert abs(share_weak / light.factor(1) / share_nr - 1) < 2e-3

print(f"fine-structure constant alpha = {ALPHA:.9f}")
print(f"1/alpha = {1 / ALPHA:.6f}")
print(f"angular factor (sphere quadrature) = {angular:.6f}")
print(f"largest relative error, hyperfine integrals = {worst:.1e}")
print("Series coefficients of a^0, a^2, a^4:")
print("  1s exact:", *series_1s)
print("  1s from diagonalization:", *[f"{c:.5f}" for c in fits[0][:3]])
print("  2s exact:", *series_2s)
print("  2s from diagonalization:", *[f"{c:.5f}" for c in fits[1][:3]])
print("  ratio F_2s/F_1s, a^0 and a^2:", *series_ratio)
print("Table: Z, Z alpha, gamma, F_1s, F_2s")
for row in table:
    print("  {:3d} {:.5f} {:.5f} {:.5f} {:.5f}".format(*row))
print(f"Example: hydrogen-like Tl, Z = {Z}")
print(f"  Z alpha = {a:.6f}, (Z alpha)^2 = {a * a:.6f}")
print(f"  gamma = {g:.6f}, 2 gamma - 1 = {2 * g - 1:.6f}")
print(f"  N(2s) = {np.sqrt(2 + 2 * g):.6f}")
print(f"  E_1s/mc^2 = {thallium.energy(1):.6f}")
print(f"  E_2s/mc^2 = {thallium.energy(2):.6f}")
print(f"  integral PQ/r^2, 1s = {integral_1s:.2f} a.u.")
print(f"  nonrelativistic 1s = {-ALPHA * Z ** 3:.2f} a.u.")
print(f"  integral PQ/r^2, 2s = {integral_2s:.3f} a.u.")
print(f"  nonrelativistic 2s = {-ALPHA * Z ** 3 / 8:.3f} a.u.")
print(f"  F_1s = {f1:.5f}, F_2s = {f2:.5f}")
print(f"  F_2s/F_1s = {f2 / f1:.5f}")
for label, coef in (("1s", series_1s), ("2s", series_2s)):
    first = 1 + float(coef[1]) * a ** 2
    second = first + float(coef[2]) * a ** 4
    print(f"  {label} series to a^2: {first:.5f}, to a^4: {second:.5f}")
print(f"  field at nucleus, 1s = {field_1s:.4f} a.u.")
print(f"  field at nucleus, 1s = {field_1s * tesla_per_au:.4e} T")
print(f"  field at nucleus, 2s = {field_2s:.4f} a.u.")
print(f"  field at nucleus, 2s = {field_2s * tesla_per_au:.4e} T")
print(f"  nonrelativistic field, Z = 1, 1s = {field_h:.4f} T")
print(f"  1s share inside {radius_fm:.0f} fm = {100 * share:.2f} %")
print(f"  same share, nonrelativistic = {100 * share_nr:.2f} %")
print("Divergence at gamma = 1/2:")
print(f"  critical Z alpha = {a_crit:.6f}")
print(f"  critical Z = {a_crit / ALPHA:.3f}")
print(f"  F_1s gain per cutoff decade = {decade_1s:.4f}")
print(f"  F_2s gain per cutoff decade = {decade_2s:.4f}")
print(f"Beyond it, Z alpha = {a_over:.1f}, gamma = {beyond.gamma:.5f}:")
print(f"  growth from decade to decade = {growth:.4f}")
print(f"  meaningless 1s formula value = {factor_1s(a_over):.3f}")
print("every check passed")
```

It prints:

```
fine-structure constant alpha = 0.007297353
1/alpha = 137.035999
angular factor (sphere quadrature) = -1.333333
largest relative error, hyperfine integrals = 1.4e-12
Series coefficients of a^0, a^2, a^4:
  1s exact: 1 3/2 17/8
  1s from diagonalization: 1.00000 1.49998 2.12648
  2s exact: 1 17/8 449/128
  2s from diagonalization: 1.00000 2.12496 3.51071
  ratio F_2s/F_1s, a^0 and a^2: 1 5/8
Table: Z, Z alpha, gamma, F_1s, F_2s
   20 0.14595 0.98929 1.03294 1.04691
   50 0.36487 0.93106 1.24582 1.36043
   81 0.59109 0.80661 2.02173 2.61409
  110 0.80271 0.59637 8.69974 15.50502
Example: hydrogen-like Tl, Z = 81
  Z alpha = 0.591086, (Z alpha)^2 = 0.349382
  gamma = 0.806609, 2 gamma - 1 = 0.613218
  N(2s) = 1.900847
  E_1s/mc^2 = 0.806609
  E_2s/mc^2 = 0.950423
  integral PQ/r^2, 1s = -7840.48 a.u.
  nonrelativistic 1s = -3878.11 a.u.
  integral PQ/r^2, 2s = -1267.216 a.u.
  nonrelativistic 2s = -484.764 a.u.
  F_1s = 2.02173, F_2s = 2.61409
  F_2s/F_1s = 1.29300
  1s series to a^2: 1.52407, to a^4: 1.78347
  2s series to a^2: 1.74244, to a^4: 2.17063
  field at nucleus, 1s = 76.2863 a.u.
  field at nucleus, 1s = 1.7931e+07 T
  field at nucleus, 2s = 12.3298 a.u.
  field at nucleus, 2s = 2.8981e+06 T
  nonrelativistic field, Z = 1, 1s = 16.6891 T
  1s share inside 7 fm = 10.50 %
  same share, nonrelativistic = 2.12 %
Divergence at gamma = 1/2:
  critical Z alpha = 0.866025
  critical Z = 118.677
  F_1s gain per cutoff decade = 4.6052
  F_2s gain per cutoff decade = 9.6853
Beyond it, Z alpha = 0.9, gamma = 0.43589:
  growth from decade to decade = 1.3434
  meaningless 1s formula value = -17.892
every check passed
```
